Constant removal rates in kinetic Monte Carlo etching: the correction for a heated Si(111) terrace

Problem

A surface has N atoms with removal rates k_i and total rate K = Σk_i.

(a) Derive the waiting time and the mean number of trials per removal in a rejection algorithm. Mark where the rates are assumed constant between removals.
(b) Drop that assumption.
(c) Derive the first correction to both results.
(d) Apply it to Arrhenius rates under linear heating, and bound the change in the waiting time.
(e) Evaluate it for a model Si(111) terrace with rare pit nucleation and fast kinks.

Premises and conventions

Time t is counted from the last removal, and the configuration stays fixed until the next one. In an interval dt, atom i is removed with probability k_i dt, independently of the other atoms and of the earlier history. The waiting time is Δt, its mean is τ, and K₀ is the total rate at t = 0.

The rejection algorithm uses a bound k_max ≥ k_i. Its trials form a Poisson process of rate N k_max. Each trial picks one of the N atoms with equal probability and removes it with probability k_i/k_max. The mean number n of trials per removal includes the accepted trial.

The rejection-free algorithm picks atom i with probability k_i/K and needs one selection per removal. Hence n is the ratio of the event counts of the two algorithms.

Solution

(a) Where the assumption enters

Let S(t) be the probability that no atom has been removed up to t. Survival through a further interval dt has probability 1 − K dt, so

dS/dt = −K S,  S(0) = 1.  (1)

The assumption enters first when (1) is integrated with K = K₀. This gives the exponential distribution S = exp(−K₀t), with mean

τ₀ = ∫₀^∞ S dt = 1/K₀.  (2)

For r uniform on (0, 1), the variable u = −ln r has the density exp(−u). The time step is therefore Δt = u/K₀.

A trial succeeds with probability p = (1/N) Σk_i/k_max = K/(N k_max). The assumption enters a second time when p is taken to be the same for all trials. The first success then falls on trial ℓ with probability p(1 − p)^(ℓ−1), and the mean of this geometric distribution is

n₀ = 1/p = N k_max/K₀.  (3)

(b) Rates that change during the wait

Let k_i(t) and k_max(t) be prescribed, smooth, positive functions of time. Equation (1) still holds, and its solution is

S(t) = exp[−Λ(t)],  Λ(t) = ∫₀^t K(t′) dt′.  (4)

We require Λ → ∞ as t → ∞, so that a removal occurs with probability 1. Since Λ increases with t, the probability that Λ(Δt) exceeds u is exp(−u). The time step is thus the root of

Λ(Δt) = u,  u = −ln r,  (5)

and the rejection-free algorithm picks atom i with probability k_i(Δt)/K(Δt).

In the rejection algorithm, accepted trials at atom i occur at the rate N k_max × (1/N) × k_i/k_max = k_i(t). It therefore generates the same process, provided that each trial uses the rates at its own instant.

A trial in the interval dt counts toward n if no removal has occurred before t. Trials in dt are independent of earlier ones, so this interval contributes N k_max S dt to n. Substituting u = Λ(t), with du = K dt, gives

τ = ∫₀^∞ S dt = ∫₀^∞ (1/K) exp(−u) du,  (6)

n = ∫₀^∞ N k_max S dt = ∫₀^∞ (N k_max/K) exp(−u) du.  (7)

In the integrals over u, the rates are taken at the time Δt(u) fixed by (5). If all rates and the bound share one time-dependent factor, k_max/K is constant and (7) gives n = n₀. A correction to n thus requires the bound and the total rate to drift differently.

(c) First correction

Let the rates depend on time through the product bt, where b measures the speed of the drift, and expand in b. Define the logarithmic slopes at t = 0,

γ = d ln K/dt,  μ = d ln k_max/dt,

both of first order in b. From here on, n₀ denotes (3) evaluated at t = 0.

With K = K₀(1 + γt) + O(b²), equation (5) becomes K₀(Δt + γΔt²/2) = u to first order. Inserting the zeroth-order value u/K₀ in the quadratic term gives

Δt = (u/K₀)(1 − εu/2) + O(b²),  ε = γ/K₀.  (8)

The parameter ε is the first-order fractional change of the total rate during one mean wait. The averages over exp(−u) are ⟨u⟩ = 1 and ⟨u²⟩ = 2, so

τ = τ₀(1 − ε) + O(b²).  (9)

In (7), the factor N k_max/K equals n₀[1 + (μ − γ)u/K₀] to first order. Averaging over u gives

n = n₀(1 − η) + O(b²),  η = (γ − μ)/K₀.  (10)

(d) Linear heating

The model has three classes of atoms: terrace atoms (j = 1), whose removal nucleates a pit, step atoms (j = 2) and kink atoms (j = 3). Class j has N_j members, each with the rate

k_j = ν exp(−E_j/k_BT),  T = T₀ + bt,

where k_B is the Boltzmann constant, b > 0 is now the heating rate, and E₁ > E₂ > E₃. The bound is chosen as k_max = k₃(t), whether or not a kink is present.

Each rate has d ln k_j/dt = E_j b/(k_BT²). With the rate-weighted activation energy Ē = ΣN_j k_j E_j/K, taken at T₀, we obtain

ε = Ē b/(k_BT₀²K₀),  η = (Ē − E₃) b/(k_BT₀²K₀).  (11)

Since Ē ≥ E₃, neither coefficient is negative, and η/ε = 1 − E₃/Ē.

A bound valid for any b > 0 follows from dK/du = d ln K/dt. Because Ē ≤ E₁ at each temperature and T ≥ T₀, this derivative lies between 0 and E₁b/(k_BT₀²). Hence

K₀ ≤ K ≤ K₀(1 + ε*u),  ε* = E₁b/(k_BT₀²K₀).

Inserting this in (6), and using 1/(1 + y) ≥ 1 − y for y ≥ 0, gives

1 − ε* ≤ τ/τ₀ ≤ 1.  (12)

(e) Size of the correction

Take T₀ = 350 K and b = 0.02 K/s. The assumed parameters of the model are N = 10000, ν = 10⁹ s⁻¹, E₁ = 1.0 eV, E₂ = 0.7 eV and E₃ = 0.5 eV. All the following values belong to this model. The rates at T₀ are

k₁ = 3.99 × 10⁻⁶ s⁻¹,  k₂ = 0.0833 s⁻¹,  k₃ = 63.1 s⁻¹.

Configuration A is the flat terrace, with N₁ = N and Ē = E₁. Equations (2), (3) and (11) give

K₀ = 0.0399 s⁻¹,  τ₀ = 25.1 s,  n₀ = k₃/k₁ = 1.58 × 10⁷,
ε = 0.0475,  η = 0.0238.

To check the first-order result, integrate the Arrhenius rate in (4). The exponential integral G(z) = ∫₁^∞ y⁻² exp(−zy) dy satisfies G − z dG/dz = exp(−z), so

Λ(t) = (Nν/b)[T G(E₁/k_BT) − T₀ G(E₁/k_BT₀)].

Numerical integration of (6) and (7) with this Λ gives τ = 24.0 s and n = 1.55 × 10⁷. The waiting time is reduced by 4.34 %, against 4.75 % at first order. The trial count is reduced by 2.22 %, against 2.38 % at first order. The first order thus overestimates both reductions. For the waiting time this agrees with (12), since ε* = ε in this configuration.

Configuration B contains a pit, with assumed counts of N₂ = 100 step atoms and N₃ = 10 kink atoms. The rest of the N atoms are terrace atoms. The kinks carry 98.7 % of the total rate, and Ē = 0.5026 eV. Then

K₀ = 640 s⁻¹,  τ₀ = 0.00156 s,  n₀ = 987,
ε = 1.49 × 10⁻⁶,  η = 7.80 × 10⁻⁹.

By (12), the fractional change of the waiting time in B, with all orders included, is at most 2.96 × 10⁻⁶.

Answer

For memoryless removal with slowly drifting, prescribed rates, the first-order results are τ = (1 − ε)/K₀ and n = (N k_max/K₀)(1 − η), with k_max taken at t = 0. Both corrections carry a factor 1/K₀, so the slow wait for pit nucleation is affected more than the fast removal of kinks: ε is 3.2 × 10⁴ times larger in A than in B. On the flat terrace ε is proportional to b/N, and it stays below 1 % for b < 0.0042 K/s. At the stated heating rate, the event-count advantage of the rejection-free algorithm on that terrace falls from 1.58 × 10⁷ to 1.55 × 10⁷.